# Shear correction and the one-percent aspect ratio of a silicon fin: a program that tests the result

```python
"""
Tip deflection of a uniformly loaded silicon fin with Timoshenko shear.
Result under test, per unit length along the fin:
    w = p H^4/(8 D) + p H^2/(2 kappa G t),   D = E' t^3/12,  kappa = 5/6
    Euler-Bernoulli error <= 1 % of w  when  H/t >= sqrt(99 E'/(3 kappa G))
p pressure, H height, t thickness, E' plane-strain bending modulus,
G shear modulus in the bending plane.  x runs up the fin, z across it.
Internal units: nm, GPa (so a force per length is GPa nm = N/m).
"""
import numpy as np
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------------- inputs (rough typical values) ----------------
C11, C12, C44 = 166.0, 64.0, 80.0       # silicon, GPa
t, H, gap = 10.0, 80.0, 20.0            # nm
gamma = 0.021                           # N/m, isopropanol, contact angle 0
oxide, E_oxide = 1.0, 74.0              # nm per face, GPa (plane strain)
kappa = 5.0 / 6.0

# ---------------- derived formulas ----------------
C_thick = (C11 + C12 + 2 * C44) / 2
E_plane = C11 - C12**2 / C_thick
contraction = C12 / C_thick
G = C44
D = E_plane * t**3 / 12
p = 2 * gamma / gap
w_bend = p * H**4 / (8 * D)
w_shear = p * H**2 / (2 * kappa * G * t)
w_tim = w_bend + w_shear
c_shear = E_plane / (3 * kappa * G)
phi = c_shear * (t / H)**2
limit = np.sqrt(99 * c_shear)
c_squeeze = 0.4 * contraction
limit_squeeze = np.sqrt(99 * (c_shear + c_squeeze))

# ---------------- test: moduli from the rotated elastic tensor ----------------
d = np.eye(3)
cubic = (C12 * np.einsum('ij,kl->ijkl', d, d)
         + C44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d)))
for a in range(3):
    cubic[a, a, a, a] += C11 - C12 - 2 * C44
r = np.sqrt(0.5)
axes = np.array([[0, 0, 1], [r, r, 0], [-r, r, 0]])   # height, along, thickness
rot = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, cubic)
in_plane = np.array([[rot[0, 0, 0, 0], rot[0, 0, 2, 2]],
                     [rot[2, 2, 0, 0], rot[2, 2, 2, 2]]])
compliance = np.linalg.inv(in_plane)
assert abs(1 / compliance[0, 0] - E_plane) < 1e-9
assert abs(-compliance[0, 1] / compliance[0, 0] - contraction) < 1e-12
assert abs(rot[0, 2, 0, 2] - G) < 1e-9
assert max(abs(rot[0, 0, 0, 2]), abs(rot[2, 2, 0, 2])) < 1e-9
voigt = np.diag([C11 - C12] * 3 + [C44] * 3)
voigt[:3, :3] += C12
E_bar = 1 / np.linalg.inv(voigt)[0, 0]                # free to contract sideways
# kappa = 5/6 holds for such a bar only if its length along [110] is small against t
limit_bar = np.sqrt(99 * E_bar / (3 * kappa * G))


# ---------------- test: Timoshenko boundary-value problem ----------------
def beam_numeric(aspect):
    """Tip deflection in p H^4/D and tip rotation in p H^3/D."""
    s = E_plane / (12 * kappa * G * aspect**2)
    def slope(x, y):
        return np.vstack((y[1] + s * y[3], y[2], -y[3], -np.ones_like(x)))
    def ends(y0, y1):
        return np.array([y0[0], y0[1], y1[2], y1[3]])
    grid = np.linspace(0, 1, 41)
    sol = solve_bvp(slope, ends, grid, np.zeros((4, grid.size)), tol=1e-8)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


tip_num, rot_num = beam_numeric(H / t)
assert abs(tip_num * p * H**4 / D / w_tim - 1) < 1e-6
tip_slope = p * H**3 / (6 * D)
assert abs(rot_num * p * H**3 / D / tip_slope - 1) < 1e-6
bend_num = beam_numeric(1e6)[0]                      # shear switched off
limit_num = brentq(lambda a: 1 - bend_num / beam_numeric(a)[0] - 0.01, 3, 40)
assert abs(limit_num / limit - 1) < 1e-4

# ---------------- two-dimensional finite elements (biquadratic) ----------------
mass = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
stiff = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
mixed = np.array([[-3, -4, 1], [4, 0, -4], [-1, 4, 3]]) / 6


def split(lines):
    out = np.empty(2 * len(lines) - 1)
    out[::2] = lines
    out[1::2] = (lines[1:] + lines[:-1]) / 2
    return out


def fin_fem(aspect, support, shear=G, refine=False, reach=20.0):
    """Weighted mean tip deflection (nm); support: free, clamp or substrate.
    'free' applies beam tractions at the foot and removes its mean motion."""
    height = aspect * t
    near = np.array([0, .01, .03, .07, .15, .3, .6, 1.0])
    far = np.linspace(1, aspect, int(np.ceil(2 * (aspect - 1))) + 1)[1:]
    xs = t * np.concatenate((near, far))
    half = t / 2 * (1 - (1 - np.linspace(0, 1, 5)[1:])**3)
    zs = np.concatenate((-half[::-1], [0.0], half))
    if support == 'substrate':
        out = reach * t * np.linspace(0, 1, 13)[1:]**1
        out = reach * t * (out / (reach * t))**3
        xs = np.concatenate((-out[::-1], xs))
        zs = np.concatenate((-t / 2 - out[::-1], zs, t / 2 + out))
    if refine:
        xs, zs = split(xs), split(zs)
    xn, zn = split(xs), split(zs)
    nz, n = len(zn), len(xn) * len(zn)
    xm, zm = (xs[1:] + xs[:-1]) / 2, (zs[1:] + zs[:-1]) / 2
    ei, ej = np.nonzero((xm[:, None] < 0) | (abs(zm)[None, :] < t / 2))
    k3 = np.arange(3)
    nodes = ((2 * ei[:, None, None] + k3[None, :, None]) * nz
             + 2 * ej[:, None, None] + k3[None, None, :]).reshape(-1, 9)
    dofs = np.hstack((nodes, nodes + n))
    ratio = (np.diff(zs)[ej] / np.diff(xs)[ei])[:, None, None]
    zero = np.zeros((9, 9))
    sm, ms = np.kron(stiff, mass), np.kron(mass, stiff)
    cross = C12 * np.kron(mixed, mixed.T) + shear * np.kron(mixed.T, mixed)
    part_x = np.block([[C11 * sm, zero], [zero, shear * sm]])
    part_z = np.block([[shear * ms, zero], [zero, C_thick * ms]])
    part_c = np.block([[zero, cross], [cross.T, zero]])
    ke = ratio * part_x + part_z / ratio + part_c
    rows = np.repeat(dofs, 18, axis=1).ravel()
    cols = np.tile(dofs, (1, 18)).ravel()
    K = coo_matrix((ke.ravel(), (rows, cols)), shape=(2 * n, 2 * n)).tocsc()

    foot = int(np.argmin(abs(xn)))
    wet = int(np.argmin(abs(zn - t / 2)))
    load = np.zeros(2 * n)
    for i in range(foot, len(xn) - 1, 2):            # pull on the wet face
        h = xn[i + 2] - xn[i]
        load[n + np.arange(i, i + 3) * nz + wet] += p * h * np.array([1, 4, 1]) / 6
    gx, gw = np.polynomial.legendre.leggauss(4)
    q = (gx + 1) / 2
    shape = np.array([(1 - q) * (1 - 2 * q), 4 * q * (1 - q), q * (2 * q - 1)])

    def edge(row, profile, shift):
        """Vector of the integral of profile(z) times displacement on a row."""
        vec = np.zeros(2 * n)
        for j in range(0, nz - 1, 2):
            if abs(zn[j + 1]) < t / 2:
                h = zn[j + 2] - zn[j]
                val = shape @ (gw / 2 * h * profile(zn[j] + h * q))
                vec[shift + row * nz + np.arange(j, j + 3)] += val
        return vec

    parabola = lambda z: 6 / t**3 * (t**2 / 4 - z**2)
    linear = lambda z: 12 * z / t**3
    tip = edge(len(xn) - 1, parabola, n)
    X, Z = np.repeat(xn, nz), np.tile(zn, len(xn))
    if support == 'free':
        foot_w, foot_m = edge(foot, parabola, n), edge(foot, linear, 0)
        load += p * height**2 / 2 * foot_m - p * height * foot_w
        mid = int(np.argmin(abs(zn)))
        fixed = np.array([foot * nz, foot * nz + nz - 1, n + foot * nz + mid])
    else:
        if support == 'clamp':
            held = np.nonzero(X == 0)[0]
        else:
            held = np.nonzero((X == xn[0]) | (abs(Z) == zn[-1]))[0]
        fixed = np.concatenate((held, held + n))
    free = np.setdiff1d(np.unique(dofs), fixed)
    u = np.zeros(2 * n)
    u[free] = spsolve(K[free][:, free], load[free])
    if support == 'free':
        return tip @ u - foot_w @ u + height * (foot_m @ u)
    return tip @ u


def bending(aspect):
    return p * (aspect * t)**4 / (8 * D)


# test: shear and squeeze terms against plane elasticity, also with G changed
fem_corr = {}
for aspect, shear in ((8.0, G), (3.0, G), (8.0, G / 2)):
    found = fin_fem(aspect, 'free', shear, refine=True) / bending(aspect) - 1
    expected = (E_plane / (3 * kappa * shear) + c_squeeze) / aspect**2
    assert abs(found / expected - 1) < 0.01, (aspect, shear, found, expected)
    fem_corr[aspect, shear] = (found, expected)

# foot compliance: rigid clamp and silicon substrate
# (in plane strain the substrate value grows slowly, as the log of the block size)
w_clamp = fin_fem(H / t, 'clamp')
w_sub = fin_fem(H / t, 'substrate')
w_clamp_fine = fin_fem(H / t, 'clamp', refine=True)
w_sub_fine = fin_fem(H / t, 'substrate', refine=True, reach=40.0)
assert abs(w_clamp_fine / w_clamp - 1) < 0.005
assert abs(w_sub_fine / w_sub - 1) < 0.005
extra = {a: (fin_fem(a, 'substrate') - fin_fem(a, 'clamp')) / bending(a)
         for a in (8.0, 16.0, 32.0)}
assert abs(32 * extra[32.0] / (16 * extra[16.0]) - 1) < 0.15   # falls as t/H
limit_sub = 100.0
for _ in range(4):
    error_sub = 1 - bending(limit_sub) / fin_fem(limit_sub, 'substrate')
    if abs(error_sub - 0.01) < 5e-5:
        break
    limit_sub *= error_sub / 0.01
assert abs(error_sub - 0.01) < 2e-4

# ---------------- other neglected effects ----------------
# both fins beside the wet trench lean in, so the gap at the top closes by 2 w
w_feedback = gap / 4 * (1 - np.sqrt(1 - 8 * w_tim / gap))
w_iter = 0.0
for _ in range(200):
    w_iter = w_tim / (1 - 2 * w_iter / gap)
assert abs(w_iter - w_feedback) < 1e-9
# contact line pulls down on the wet top edge, a distance t/2 off the mid-plane;
# the change of surface stress on the wet face is left out and can cancel this moment
w_line = gamma * t / 2 * H**2 / (2 * D)
assert abs(quad(lambda x: gamma * t / 2 * (H - x) / D, 0, H)[0] / w_line - 1) < 1e-9
# native oxide replaces silicon in the outer layers
core = t - 2 * oxide
D_oxide = (E_plane * core**3 + E_oxide * (t**3 - core**3)) / 12
D_quad = 2 * (quad(lambda z: E_plane * z**2, 0, core / 2)[0]
              + quad(lambda z: E_oxide * z**2, core / 2, t / 2)[0])
assert abs(D_quad / D_oxide - 1) < 1e-9

# ---------------- report ----------------
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"thickness, height, gap = {t:.0f}, {H:.0f}, {gap:.0f} nm")
print(f"surface tension = {1e3*gamma:.0f} mN/m")
print(f"stiffness across thickness C_t = {C_thick:.1f} GPa")
print(f"plane-strain modulus E' = {E_plane:.1f} GPa")
print(f"contraction ratio = {contraction:.4f}")
print(f"bending stiffness D = {D:.0f} GPa nm^3")
print(f"capillary pressure = {1e3*p:.2f} MPa")
print(f"bending deflection = {w_bend:.4f} nm")
print(f"shear deflection = {w_shear:.5f} nm")
print(f"Timoshenko deflection = {w_tim:.4f} nm")
print(f"shear coefficient c = {c_shear:.4f}")
print(f"shear/bending ratio phi = {100*phi:.3f} %")
print(f"Euler-Bernoulli error = {100*phi/(1+phi):.3f} %")
print(f"one-percent aspect ratio, formula = {limit:.3f}")
print(f"one-percent aspect ratio, numerical = {limit_num:.3f}")
print(f"same with phi = 0.01 = {np.sqrt(100*c_shear):.3f}")
print(f"threshold height at this thickness = {limit*t:.1f} nm")
print(f"narrow bar: E = {E_bar:.1f} GPa, aspect ratio = {limit_bar:.2f}")
print(f"squeeze coefficient = {c_squeeze:.4f}")
print(f"aspect ratio with squeeze = {limit_squeeze:.2f}")
for (aspect, shear), (found, expected) in fem_corr.items():
    print(f"H/t={aspect:.0f}, G={shear:.0f} GPa: correction FEM "
          f"{100*found:.3f} %, formula {100*expected:.3f} %")
print(f"FEM rigid clamp deflection = {w_clamp_fine:.4f} nm")
print(f"  relative to Timoshenko = {100*(w_clamp_fine/w_tim-1):+.2f} %")
print(f"FEM on substrate deflection = {w_sub_fine:.3f} nm")
print(f"  relative to Timoshenko = {100*(w_sub_fine/w_tim-1):+.1f} %")
print(f"  change on refining and doubling the block = {100*(w_sub_fine/w_sub-1):+.3f} %")
for aspect, value in extra.items():
    print(f"foot compliance / bending at H/t={aspect:.0f} = {100*value:.1f} %")
print(f"one-percent aspect ratio on substrate = about {limit_sub:.0f}")
print(f"deflection with closing gap = {w_feedback:.3f} nm")
print(f"  relative to Timoshenko = {100*(w_feedback/w_tim-1):+.1f} %")
print(f"contact-line moment / bending = {100*w_line/w_bend:.1f} %")
print(f"oxide per face = {oxide:.0f} nm, modulus = {E_oxide:.0f} GPa")
print(f"oxide: change of bending deflection = {100*(D/D_oxide-1):+.0f} %")
print(f"tip slope = {tip_slope:.4f} rad, squared = {tip_slope**2:.1e}")
print("success")
```

Printed output:

```
C11, C12, C44 = 166, 64, 80 GPa
thickness, height, gap = 10, 80, 20 nm
surface tension = 21 mN/m
stiffness across thickness C_t = 195.0 GPa
plane-strain modulus E' = 145.0 GPa
contraction ratio = 0.3282
bending stiffness D = 12083 GPa nm^3
capillary pressure = 2.10 MPa
bending deflection = 0.8899 nm
shear deflection = 0.01008 nm
Timoshenko deflection = 0.8999 nm
shear coefficient c = 0.7250
shear/bending ratio phi = 1.133 %
Euler-Bernoulli error = 1.120 %
one-percent aspect ratio, formula = 8.472
one-percent aspect ratio, numerical = 8.472
same with phi = 0.01 = 8.515
threshold height at this thickness = 84.7 nm
narrow bar: E = 130.4 GPa, aspect ratio = 8.03
squeeze coefficient = 0.1313
aspect ratio with squeeze = 9.21
H/t=8, G=80 GPa: correction FEM 1.338 %, formula 1.338 %
H/t=3, G=80 GPa: correction FEM 9.513 %, formula 9.514 %
H/t=8, G=40 GPa: correction FEM 2.471 %, formula 2.471 %
FEM rigid clamp deflection = 0.8978 nm
  relative to Timoshenko = -0.23 %
FEM on substrate deflection = 1.068 nm
  relative to Timoshenko = +18.6 %
  change on refining and doubling the block = +0.117 %
foot compliance / bending at H/t=8 = 19.0 %
foot compliance / bending at H/t=16 = 9.2 %
foot compliance / bending at H/t=32 = 4.5 %
one-percent aspect ratio on substrate = about 139
deflection with closing gap = 1.000 nm
  relative to Timoshenko = +11.1 %
contact-line moment / bending = 3.1 %
oxide per face = 1 nm, modulus = 74 GPa
oxide: change of bending deflection = +31 %
tip slope = 0.0148 rad, squared = 2.2e-04
success
```
